# Linear-response Hubbard $U$: what it measures and what the correction removes: test program

```python
# Linear-response Hubbard U.  P: projector on one orbital; n = Tr(P D) per spin;
# q = g n, g = 1 (spin-up only) or 2 (spin-restricted); alpha P: potential shift.
# chi = dq/dalpha (self-consistent), chi0 = dq/dalpha (Hamiltonian H0 frozen).
# Tested for closed systems: d2E/dq2 = -1/chi, d2E_KS/dq2 = -1/chi0, dE/dq = -alpha,
#   U = 1/chi0 - 1/chi = int int s0 f_Hxc s  (s0, s: bare/screened d rho/dq),
#   adding E_U = g U_in n(1-n)/2 gives U_out = U - U_in/g at the same q,
#   and for a level coupled to a reservoir (mu, T) U = d2E/dN2 for any T.
# LDA = Slater + VWN5; Hartree atomic units.
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, dft, scf
from pyscf.dft import libxc

EV = physical_constants['Hartree energy in eV'][0]
XC = 'lda,vwn'

def mpow(A, p):
    w, v = np.linalg.eigh(A)
    return (v * w**p) @ v.T

class System:
    def __init__(s, atom, basis, charge, spin, g, nocc):
        m = gto.M(atom=atom, basis=basis, charge=charge, spin=spin, verbose=0)
        S = m.intor('int1e_ovlp'); s.X = mpow(S, -0.5); s.n = m.nao
        s.h = s.X @ (m.intor('int1e_kin') + m.intor('int1e_nuc')) @ s.X
        s.eri = m.intor('int2e').reshape(s.n**2, s.n**2)
        gr = dft.gen_grid.Grids(m); gr.level = 2; gr.build()
        s.w = gr.weights; s.ao = dft.numint.eval_ao(m, gr.coords) @ s.X
        s.g, s.nocc, s.enuc = g, nocc, m.energy_nuc()
        mm = gto.M(atom=atom, basis='minao', charge=charge, spin=spin, verbose=0)
        W = s.X @ gto.intor_cross('int1e_ovlp', m, mm)
        s.lowdin = W @ mpow(W.T @ W, -0.5)
        Sh = mpow(S, 0.5)
        D = Sh @ np.asarray(scf.hf.init_guess_by_minao(m)) @ Sh
        s.guess = s.energy_ham(D * nocc / np.trace(D))[1]
        s.aufbau = lambda e: (np.arange(len(e)) < nocc) * 1.0
    def rho(s, D):
        return np.einsum('pi,pi->p', s.ao @ D, s.ao)
    def coulomb(s, D):
        return s.X @ (s.eri @ (s.X @ D @ s.X).ravel()).reshape(s.n, s.n) @ s.X
    def energy_ham(s, D):
        r = np.maximum(s.rho(D), 0.0); J = s.coulomb(D); g = s.g
        if g == 1:
            exc, vxc = libxc.eval_xc(XC, (r, np.zeros_like(r)), spin=1, deriv=1)[:2]
            v = vxc[0][:, 0]
        else:
            exc, vxc = libxc.eval_xc(XC, 2 * r, spin=0, deriv=1)[:2]
            v = vxc[0]
        E = g*np.sum(s.h*D) + 0.5*g*g*np.sum(D*J) + g*np.dot(s.w*exc, r) + s.enuc
        return E, s.h + g*J + s.ao.T @ (s.ao * (s.w*v)[:, None])

def density(H, occ):
    e, c = np.linalg.eigh(H)
    return (c * occ(e)) @ c.T

def solve(s, P, alpha, U, occ, x):
    """SCF with Anderson mixing of the Hamiltonian; E excludes alpha*q."""
    X, R, beta = [], [], 0.6
    for _ in range(300):
        D = density(x, occ); E, H = s.energy_ham(D); n = np.sum(P*D)
        r = H + (alpha + U*(0.5 - n))*P - x
        if abs(r).max() < 1e-10:
            return dict(E=E + s.g*U*n*(1 - n)/2, q=s.g*n, D=D, H=x)
        X = (X + [x.ravel()])[-7:]; R = (R + [r.ravel()])[-7:]
        step = beta*r
        if len(X) > 1:
            dX, dR = np.diff(X, axis=0).T, np.diff(R, axis=0).T
            sc = np.linalg.norm(dR, axis=0) + 1e-300
            c = np.linalg.lstsq(dR/sc, r.ravel(), rcond=1e-7)[0]/sc
            step = step - ((dX + beta*dR) @ c).reshape(x.shape)
        x = x + step
    raise AssertionError('SCF not converged')

def bare(s, P, H0, alpha, occ):
    D = density(H0 + alpha*P, occ)
    return dict(E=s.g*np.sum(H0*D), q=s.g*np.sum(P*D), D=D)

def curvature(m, z, p):
    return 2*((p['E']-z['E'])/(p['q']-z['q']) - (z['E']-m['E'])/(z['q']-m['q']))/(p['q']-m['q'])

def response(s, P, a0, U, occ, h, guess):
    z = solve(s, P, a0, U, occ, guess)
    m, p = (solve(s, P, a0 + d, U, occ, z['H']) for d in (-h, h))
    bm, bz, bp = (bare(s, P, z['H'], d, occ) for d in (-h, 0.0, h))
    chi, chi0 = (p['q']-m['q'])/(2*h), (bp['q']-bm['q'])/(2*h)
    return dict(ref=z, chi=chi, chi0=chi0, U=1/chi0 - 1/chi,
                curv=curvature(m, z, p), curv0=curvature(bm, bz, bp),
                slope=(p['E']-m['E'])/(p['q']-m['q']),
                s=s.g*(p['D']-m['D'])/(p['q']-m['q']),
                s0=s.g*(bp['D']-bm['D'])/(bp['q']-bm['q']))

def close(a, b, rel=2e-4):   # central differences: error of order h^2
    return abs(a - b) < rel*abs(b)

def check_closed(s, P, r, a0):
    e, c = np.linalg.eigh(r['ref']['H']); o = s.nocc
    Pia = c[:, :o].T @ P @ c[:, o:]
    sos = 2*s.g*np.sum(Pia**2/(e[:o, None] - e[None, o:]))
    assert r['chi'] < 0 and r['chi0'] < 0
    assert close(r['chi0'], sos)
    assert close(r['curv'], -1/r['chi']) and close(r['curv0'], -1/r['chi0'])
    assert abs(r['slope'] + a0) < 5e-5
    return sos, e[o] - e[o-1]

# ---------- H atom, spin-up charge N ----------
H = System('H 0 0 0', 'cc-pvtz', 0, 1, 1, 1)
fixed = lambda N: (lambda e: N*(np.arange(len(e)) == 0))
half = solve(H, np.zeros_like(H.h), 0.0, 0.0, fixed(0.5), H.guess)
eps, vec = np.linalg.eigh(half['H']); mu = eps[0]; P = np.outer(vec[:, 0], vec[:, 0])
EN = lambda N, U: solve(H, P, 0.0, U, fixed(N), half['H'])['E']
dN = 5e-3
d2 = lambda f, N: (f(N+dN) - 2*f(N) + f(N-dN))/dN**2
slope = (EN(0.5+dN, 0) - EN(0.5-dN, 0))/(2*dN)
assert abs(slope - mu) < 1e-5
Epp = d2(lambda N: EN(N, 0), 0.5)
frozen = d2(lambda N: H.energy_ham(N*P)[0], 0.5)
print('H atom, spin-polarised LDA, cc-pVTZ, reference N = 0.5')
print(f'eps(0.5) = {mu:.6f} Ha, dE/dN = {slope:.6f} Ha')
print(f'd2E/dN2 relaxed = {Epp:.5f} Ha, frozen orbital = {frozen:.5f} Ha')
for T in (0.1, 0.05):
    occ = lambda e: (np.arange(len(e)) == 0)/(1 + np.exp((e[0] - mu)/T))
    r = response(H, P, 0.0, 0.0, occ, 5e-4, half['H'])
    assert close(r['chi0'], -0.25/T) and abs(r['U'] - Epp) < 1e-4
    print(f"T = {T} Ha: chi0 = {r['chi0']:.5f}, chi = {r['chi']:.5f} 1/Ha, U = {r['U']:.5f} Ha")
UH = r['U']
assert 0 < UH < frozen
print(f'U(H) = {UH:.5f} Ha = {UH*EV:.3f} eV, U/8 = {UH/8:.5f} Ha')
for N in (0.25, 0.5, 0.75):
    c0, c1 = d2(lambda x: EN(x, 0), N), d2(lambda x: EN(x, UH), N)
    print(f'N = {N}: d2E/dN2 LDA = {c0:.5f} Ha, LDA+U = {c1:.5f} Ha')
    if N == 0.5: assert abs(c1) < 1e-4
    if N == 0.25: assert abs(c1) > 0.02
E1, E1U = EN(1.0, 0), EN(1.0, UH)
print(f'E(1): LDA = {E1:.6f} Ha, LDA+U = {E1U:.6f} Ha')
dev, devU = [], []
for N in np.arange(1, 10)/10:
    dev.append(EN(N, 0) - N*E1); devU.append(EN(N, UH) - N*E1U)
    print(f'N = {N:.1f}: E(N)-N E(1) LDA = {1e3*dev[-1]:.2f} mHa, LDA+U = {1e3*devU[-1]:.2f} mHa')
assert max(dev) < 0 and np.abs(devU).max() < np.abs(dev).max()/3

# ---------- closed systems ----------
def molecule(name, s, col, h, factors):
    phi = s.lowdin[:, col]; P = np.outer(phi, phi)
    r = response(s, P, 0.0, 0.0, s.aufbau, h, s.guess)
    sos, gap = check_closed(s, P, r, 0.0)
    U, n0 = r['U'], r['ref']['q']/s.g
    print(name + f', g = {s.g}, h = {h} Ha')
    print(f"E = {r['ref']['E']:.6f} Ha, q = {r['ref']['q']:.5f}, n = {n0:.5f}, KS gap = {gap:.5f} Ha")
    print(f"chi0 = {r['chi0']:.5f} (sum over states {sos:.5f}), chi = {r['chi']:.5f} 1/Ha")
    print(f"-1/chi0 = {-1/r['chi0']:.5f} Ha, d2E_KS/dq2 = {r['curv0']:.5f} Ha")
    print(f"-1/chi = {-1/r['chi']:.5f} Ha, d2E/dq2 = {r['curv']:.5f} Ha")
    print(f'U = {U:.5f} Ha = {U*EV:.3f} eV')
    assert U > 0
    for k in factors:
        a0 = -k*U*(0.5 - n0)
        ru = response(s, P, a0, k*U, s.aufbau, h, r['ref']['H'] + 0.005*P)
        check_closed(s, P, ru, a0)
        assert abs(ru['ref']['q'] - r['ref']['q']) < 1e-7
        assert close(ru['chi0'], r['chi0'], 1e-6)
        assert abs(ru['U'] - U*(1 - k/s.g)) < 3e-4*U
        assert close(ru['curv'], r['curv0'] + U*(1 - k/s.g), 5e-4)
        print(f"U_in = {k}U: alpha = {a0:.5f}, dE/dq = {ru['slope']:.5f} Ha")
        print(f"   d2E/dq2 = {ru['curv']:.5f} Ha, U_out = {ru['U']:.5f} Ha")
    return P, r, ru

ion = System('H 0 0 0; H 0 0 2.5', 'cc-pvtz', 1, 1, 1, 1)
P, r, ru = molecule('H2+, R = 2.5 Angstrom, LDA, cc-pVTZ', ion, 0, 2e-4, (1,))
pts = [bare(ion, P, ion.h, d, ion.aufbau) for d in (-2e-4, 0.0, 2e-4)]
exact = curvature(*pts)
assert abs(ru['curv'] - exact) < 0.5*abs(r['curv'] - exact)
print(f"exact one-electron: q = {pts[1]['q']:.5f}, d2E/dq2 = {exact:.5f} Ha")

lih = System('Li 0 0 0; H 0 0 1.6', 'cc-pvdz', 0, 0, 2, 2)
P, r, ru = molecule('LiH, R = 1.6 Angstrom, restricted LDA, cc-pVDZ', lih, -1, 5e-4, (1, 2))
fxc = libxc.eval_xc(XC, 2*np.maximum(lih.rho(r['ref']['D']), 0.0), spin=0, deriv=2)[2][0]
kH = np.sum(r['s0']*lih.coulomb(r['s']))
kxc = np.dot(lih.w*fxc, lih.rho(r['s0'])*lih.rho(r['s']))
assert close(kH + kxc, r['U'], 5e-4)
print(f'kernel form: Hartree = {kH:.5f}, xc = {kxc:.5f}, sum = {kH+kxc:.5f} Ha')
free = solve(lih, P, 0.0, r['U'], lih.aufbau, r['ref']['H'])
n0, n1 = r['ref']['q']/2, free['q']/2
assert (n1 - n0)*(n0 - 0.5) > 0 and abs(n1 - n0) > 1e-3
print(f'unconstrained LDA+U (U_in = U): n = {n1:.5f}, shift = {n1-n0:.5f}')
print('every check passed')
```

Running it gives:

```
H atom, spin-polarised LDA, cc-pVTZ, reference N = 0.5
eps(0.5) = -0.490290 Ha, dE/dN = -0.490289 Ha
d2E/dN2 relaxed = 0.44308 Ha, frozen orbital = 0.45943 Ha
T = 0.1 Ha: chi0 = -2.49999, chi = -1.18613 1/Ha, U = 0.44308 Ha
T = 0.05 Ha: chi0 = -4.99996, chi = -1.55502 1/Ha, U = 0.44308 Ha
U(H) = 0.44308 Ha = 12.057 eV, U/8 = 0.05538 Ha
N = 0.25: d2E/dN2 LDA = 0.34500 Ha, LDA+U = -0.09648 Ha
N = 0.5: d2E/dN2 LDA = 0.44308 Ha, LDA+U = -0.00000 Ha
N = 0.75: d2E/dN2 LDA = 0.44957 Ha, LDA+U = 0.02530 Ha
E(1): LDA = -0.478348 Ha, LDA+U = -0.476809 Ha
N = 0.1: E(N)-N E(1) LDA = -13.55 mHa, LDA+U = 6.20 mHa
N = 0.2: E(N)-N E(1) LDA = -27.71 mHa, LDA+U = 7.38 mHa
N = 0.3: E(N)-N E(1) LDA = -39.08 mHa, LDA+U = 6.96 mHa
N = 0.4: E(N)-N E(1) LDA = -46.67 mHa, LDA+U = 5.88 mHa
N = 0.5: E(N)-N E(1) LDA = -50.06 mHa, LDA+U = 4.56 mHa
N = 0.6: E(N)-N E(1) LDA = -49.02 mHa, LDA+U = 3.24 mHa
N = 0.7: E(N)-N E(1) LDA = -43.48 mHa, LDA+U = 2.04 mHa
N = 0.8: E(N)-N E(1) LDA = -33.42 mHa, LDA+U = 1.07 mHa
N = 0.9: E(N)-N E(1) LDA = -18.91 mHa, LDA+U = 0.37 mHa
H2+, R = 2.5 Angstrom, LDA, cc-pVTZ, g = 1, h = 0.0002 Ha
E = -0.547490 Ha, q = 0.49736, n = 0.49736, KS gap = 0.04485 Ha
chi0 = -11.05534 (sum over states -11.05545), chi = -1.80434 1/Ha
-1/chi0 = 0.09045 Ha, d2E_KS/dq2 = 0.09045 Ha
-1/chi = 0.55422 Ha, d2E/dq2 = 0.55422 Ha
U = 0.46376 Ha = 12.620 eV
U_in = 1U: alpha = -0.00122, dE/dq = 0.00122 Ha
   d2E/dq2 = 0.09045 Ha, U_out = -0.00000 Ha
exact one-electron: q = 0.49741, d2E/dq2 = 0.11312 Ha
LiH, R = 1.6 Angstrom, restricted LDA, cc-pVDZ, g = 2, h = 0.0005 Ha
E = -7.913181 Ha, q = 1.47355, n = 0.73678, KS gap = 0.10704 Ha
chi0 = -5.11447 (sum over states -5.11444), chi = -3.07859 1/Ha
-1/chi0 = 0.19552 Ha, d2E_KS/dq2 = 0.19552 Ha
-1/chi = 0.32482 Ha, d2E/dq2 = 0.32482 Ha
U = 0.12930 Ha = 3.518 eV
U_in = 1U: alpha = 0.03062, dE/dq = -0.03062 Ha
   d2E/dq2 = 0.26017 Ha, U_out = 0.06465 Ha
U_in = 2U: alpha = 0.06123, dE/dq = -0.06123 Ha
   d2E/dq2 = 0.19552 Ha, U_out = 0.00000 Ha
kernel form: Hartree = 0.22875, xc = -0.09946, sum = 0.12930 Ha
unconstrained LDA+U (U_in = U): n = 0.78943, shift = 0.05265
every check passed
```
